\section*{Why a pure heavy-hole spin dephases slowly in an in-plane field}

\section{An estimate that fails by three orders of magnitude}

A hole spin in a quantum dot feels its nuclei as a random magnetic field, the Overhauser field. It is tempting to turn the rms size of that field, expressed as an angular frequency $\sigma$, directly into a spread of precession frequencies. The dephasing time is then about $\sqrt2/\sigma$, whatever the direction of the applied field. For the dot treated below this gives 10 ns. With the field in the plane of the dot, the same model, solved properly, gives 9.5 µs.

The estimate overlooks direction. A pure heavy hole with a $p$-type Bloch function feels nuclei along the growth axis $z$ alone. The 9.5 µs belongs to this ideal case; the closing sections show why real dots fall short of it. A small field perpendicular to a large one tilts the total field at first order, but lengthens it at second order. The precession frequency follows the length.

\section{Why the coupling is Ising-like}

The valence-band Bloch function is taken as purely $p$-type near each nucleus; admixed $d$ character is left out. It vanishes at the nucleus, so there is no contact interaction. The orbital and dipolar parts remain, proportional to $\mathbf I\cdot\mathbf N/r^3$ with
\begin{equation}
\mathbf N=\mathbf L-\mathbf S_e+3\hat{\mathbf r}(\hat{\mathbf r}\cdot\mathbf S_e),
\end{equation}
where $\mathbf S_e$ is the true electron spin. Within the $J=3/2$ quadruplet every vector operator is proportional to $\mathbf J$, so $\mathbf N=c\,\mathbf J$. The state $J_z=3/2$ fixes $c$. It has $L_z=1$, spin up, and an angular density proportional to $\sin^2\theta$. With $u=\cos\theta$,
\begin{equation}
\langle\cos^2\theta\rangle=\frac{\int_{-1}^{1}(1-u^2)u^2\,du}{\int_{-1}^{1}(1-u^2)\,du}=\frac{4/15}{4/3}=\frac15,
\qquad
\langle N_z\rangle=1-\frac12+\frac32\cdot\frac15=\frac45 .
\end{equation}
Hence $c=(4/5)/(3/2)=8/15$.

The heavy-hole states have $J_z=\pm3/2$. The operators $J_x$ and $J_y$ change $J_z$ by one unit, so they have no matrix elements within this pair. Only $J_z=3S_z$ survives, where $\mathbf S$ is now the pseudospin $1/2$ of the pair. The hyperfine energy is therefore
\begin{equation}
H_{\rm hf}=S_z\sum_kA_kI_{kz},\qquad A_k=A\,v_0|\psi(\mathbf r_k)|^2 ,
\label{eq:ising}
\end{equation}
with $v_0$ the primitive-cell volume and $\psi$ the envelope function.

The same selection rule affects the Zeeman energy. For a field $B$ along $x$ it is $2\mu_BB(\kappa J_x+qJ_x^3)$, and the linear term does not split the pair at first order. In the cubic term, $J_x^3$ contains $J_+^3/8$, whose matrix element from $-3/2$ to $+3/2$ is $\sqrt3\cdot2\cdot\sqrt3/8=3/4$. The splitting is twice the off-diagonal energy, $2\times2q\mu_BB\times\frac34=3q\mu_BB$. Thus $g=3q$ and the Zeeman term is $\hbar\omega_BS_x$, with $\omega_B=g\mu_BB/\hbar$.

\section{The size of the nuclear noise}

Let $\delta=\sum_kA_kI_{kz}/\hbar$. For unpolarized, independent nuclei of spin $3/2$, $\langle I_{kz}^2\rangle=I(I+1)/3=5/4$. The nuclei are many, so $\delta$ is close to Gaussian. With the same $A$ on both sublattices,
\begin{equation}
\sigma^2=\langle\delta^2\rangle=2\left(\frac A\hbar\right)^2\frac54\,\frac1{N_L},
\qquad \frac1{N_L}=v_0\int|\psi|^4d^3r .
\end{equation}

The example is a GaAs-type dot with rough typical parameters. Its density is $|\psi|^2=e^{-\rho^2/l^2}(\pi l^2)^{-1}(2/h)\cos^2(\pi z/h)$, with $l=8$ nm and $h=5$ nm. The lateral integral of the squared density is $1/(2\pi l^2)$ and the vertical one is $3/(2h)$. With lattice constant $a=0.565$ nm and $v_0=a^3/4$,
\begin{equation}
N_L=\frac{4\pi l^2h}{3v_0}\approx29\,700 .
\end{equation}
For $A=10$ µeV this gives $\sigma=(A/\hbar)\sqrt{2.5/N_L}=1.39\times10^8$ rad/s.

If the field points along $z$, $\delta$ adds directly to the precession frequency. The coherence is $\langle e^{i\delta t}\rangle=e^{-\sigma^2t^2/2}$, which falls to $1/e$ at $\sqrt2/\sigma=10.2$ ns.

\section{In-plane field with frozen nuclei}

Now let the field point along $x$, and first hold $\delta$ constant in time. The hole precesses about the vector $(\omega_B,0,\delta)$ at the rate
\begin{equation}
\Omega=\sqrt{\omega_B^2+\delta^2}=\omega_B+\frac{\delta^2}{2\omega_B}-\frac{\delta^4}{8\omega_B^3}+\cdots .
\end{equation}
There is no linear term, because reversing $\delta$ leaves the length of the vector unchanged.

A spin prepared along $z$ has a component $\delta/\Omega$ along the precession axis, which stays constant, while the rest rotates. Its normalized $z$ signal is
\begin{equation}
\frac{\delta^2+\omega_B^2\cos\Omega t}{\Omega^2}.
\end{equation}
The tilt changes this signal by amounts of order $\sigma^2/\omega_B^2$. With $q=0.04$ and $B=3$ T, $g=0.12$, $\omega_B=3.17\times10^{10}$ rad/s and $\omega_B/\sigma=227$, so this scale is $2\times10^{-5}$. The quartic frequency term gives a phase of the same order at times near $\omega_B/\sigma^2$. Dropping both leaves the signal $\mathrm{Re}[e^{i\omega_Bt}W(t)]$, with
\begin{equation}
W=\int\frac{d\delta}{\sqrt{2\pi}\,\sigma}
\exp\left[-\frac{\delta^2}{2\sigma^2}\left(1-\frac{i\sigma^2t}{\omega_B}\right)\right]
=\left(1-\frac{i\sigma^2t}{\omega_B}\right)^{-1/2}.
\label{eq:frozen}
\end{equation}
The time scale is now $\omega_B/\sigma^2=1.63$ µs. It exceeds $1/\sigma$ by the factor $\omega_B/\sigma$ and grows with the field. Setting $|W|=1/e$ gives $\sigma^2t/\omega_B=\sqrt{e^4-1}=7.32$, or $t=11.9$ µs.

\section{The nuclei precess too}

Frozen nuclei are inconsistent with a strong in-plane field. At 3 T, $^{75}$As precesses about $x$ at roughly 22 MHz, and so makes $22\times1.63\approx36$ turns within $\omega_B/\sigma^2$. The two gallium isotopes precess at roughly 31 and 39 MHz.

Let species $j$ have variance $\sigma_j^2$ and angular Larmor frequency $\omega_j$. Precession turns the $y$ components of the nuclear spins into $z$ components:
\begin{equation}
\delta(t)=\sum_j\left(c_j\cos\omega_jt+s_j\sin\omega_jt\right),
\end{equation}
where $c_j$ and $s_j$ are independent Gaussian variables of variance $\sigma_j^2$. The hole frequency, 5.04 GHz, is far above all $\omega_j/2\pi$, so the hole follows the slowly turning field and gathers the extra phase $\int_0^t\delta^2dt'/(2\omega_B)$.

In $\delta^2$, each $\cos^2$ and $\sin^2$ averages to $1/2$. The remaining terms oscillate at $2\omega_j$ or $\omega_i\pm\omega_j$, and their phase stays bounded. The slowest is at about $39-31=8$ MHz. The mean precession shift $\sigma^2/(2\omega_B)$ corresponds to 49 kHz, so the scale of the slowest term is $0.049/8\approx0.006$ rad, and all oscillating terms together stay of order 0.01 rad. What accumulates is
\begin{equation}
\frac{t}{4\omega_B}\sum_j(c_j^2+s_j^2).
\end{equation}
For a Gaussian variable, $\langle e^{i\alpha c^2}\rangle=(1-2i\alpha\sigma_j^2)^{-1/2}$. Here $\alpha=t/(4\omega_B)$, and the two quadratures of each species supply two equal factors:
\begin{equation}
W(t)=\prod_j\left(1-\frac{i\sigma_j^2t}{2\omega_B}\right)^{-1}.
\label{eq:moving}
\end{equation}

This derivation treats the nuclear field as classical. It was tested by exact diagonalization of a hole coupled equally to 100 nuclear spins $1/2$, with $\omega_B=200\sigma$ and nuclear Larmor frequency $3\sigma$, at times up to $6\omega_B/\sigma^2$. The largest deviation of the complex coherence from (\ref{eq:moving}) was 0.003, on a scale where $W(0)=1$. The deviation from the frozen law (\ref{eq:frozen}) reached 0.21. With the nuclear Larmor frequency set to zero, the same calculation agreed with the frozen law to about 0.001.

In the example, $^{75}$As, $^{69}$Ga and $^{71}$Ga carry shares 0.5, 0.3 and 0.2 of $\sigma^2$. Equation (\ref{eq:moving}) then reaches $|W|=1/e$ at 9.5 µs, about 940 times later than for a field along $z$.

Nuclear precession first slows the decay and later speeds it up. At 3 µs, $|W|$ is 0.86 with precession and 0.69 without; at 30 µs it is 0.03 and 0.23. At short times the loss depends on the variance of the frequency shift. Six independent squares fluctuate less, relative to their sum, than one square does. At long times the surviving coherence comes from nuclear configurations with nearly zero shift. One variable is often near zero, which gives the tail $t^{-1/2}$. Six variables are rarely all small, which gives $t^{-3}$.

\section{What purity buys, and where it ends}

Suppose the hole also has a weak coupling $\varepsilon S_x\sum_kA_kI_{kx}$. This nuclear component lies along $\mathbf B$, so nuclear precession does not average it, and it shifts the hole frequency at first order. In the Gaussian limit it is independent of the transverse components and multiplies $W$ by $e^{-\varepsilon^2\sigma^2t^2/2}$.

\textit{Static light-hole mixing.} Let shape or strain mix the states into $|{+}3/2\rangle+\beta|{-}1/2\rangle$ and $|{-}3/2\rangle+\beta|{+}1/2\rangle$, with small real $\beta$. Between them $J_x$ has the matrix element $\beta(\sqrt3/2+\sqrt3/2)=\sqrt3\beta$, so it acts as $2\sqrt3\beta S_x$. Comparison with $J_z=3S_z$ gives $\varepsilon=2\beta/\sqrt3$. For $\beta=0.01$, with $g$ held at 0.12, the $1/e$ time drops from 9.5 to 0.88 µs. The same mixing also moves $g$, to about 0.03 or 0.21 depending on the sign of $\beta$, but this changes the time by less than ten percent. An amplitude of only $9\times10^{-4}$ makes the first-order factor alone reach $1/e$ at 9.5 µs.

\textit{Mixing by the field.} The linear Zeeman term $bJ_x$, with $b=2\kappa\mu_BB$, connects $3/2$ to $-3/2$ in three steps through light-hole states at energy $\Delta$. For $q=0$ the effective matrix element is
\begin{equation}
\frac{b^3}{(-\Delta)^2}\,\frac{\sqrt3}2\cdot1\cdot\frac{\sqrt3}2=\frac{3b^3}{4\Delta^2},
\end{equation}
and the splitting is twice this, $3b^3/(2\Delta^2)$. The nuclear field along $x$ enters as a further $J_x$ term and changes $b$ by $\sum_kA_kI_{kx}/3$. Differentiating the splitting with respect to $b$ gives
\begin{equation}
\varepsilon=\frac13\,\frac{d}{db}\left(\frac{3b^3}{2\Delta^2}\right)=\frac32\left(\frac{b}{\Delta}\right)^2 .
\end{equation}
For $\kappa=1.2$, $\Delta=30$ meV and 3 T this is $2.9\times10^{-4}$; diagonalizing the four-state problem with $q=0.04$ gives $3.2\times10^{-4}$. The $1/e$ time at 3 T falls modestly, to 9.0 µs.

The second-order time grows as $B$, while the first-order time $\sqrt2/(\varepsilon\sigma)$ falls roughly as $B^{-2}$. A stronger field therefore helps only up to a point. With all other parameters fixed, the combined time is 3.2 µs at 1 T, 8.8 µs at 5 T and 4.3 µs at 8 T, with a maximum of 9.9 µs near 3.9 T. The optimum depends on the assumed splitting: for $\Delta=60$ meV it moves to about 6 T. It belongs to an ideal heavy hole, without static mixing or $d$ character, and omits the field's effect on the orbital motion.

\section{The model beside real dots}

The chosen dimensions and heavy--light splitting are each in the rough range of III--V dots, but they do not describe one specific dot: hard walls 5 nm apart would give GaAs a splitting of about 120 meV, not 30 meV. The value $A=10$ µeV is a round number on the large side. With $v_0$ the primitive-cell volume, a pure $p$ state and free-atom Hartree--Fock values of $\langle r^{-3}\rangle$ give about 4 µeV for As and 2.4 to 3.1 µeV for Ga, even with full weight on each atom, so As dominates the noise. The growth-axis and mixing-limited times scale as $1/A$ and the ideal in-plane time as $1/A^2$. These smaller constants would give about 29 ns and 76 µs in place of 10 ns and 9.5 µs. Equal hyperfine constants for all species are a further simplification. Dephasing times reported for hole spins in such dots run, roughly, from nanoseconds to a microsecond, below the model's 9.5 µs. Light-hole mixing is one possible reason: in the model, $\beta=0.01$ already costs a factor of about eleven. Some mixing is unavoidable, because lateral confinement produces it even in a round, unstrained dot. It varies across the dot and may average to zero, but each nucleus feels its local value. For hard walls and the dimensions used here, a four-band estimate with GaAs parameters gives an rms $\varepsilon$ of about 0.01, which limits the time to roughly 1 µs for $A=10$ µeV. This estimate uses the hard-wall splitting of about 120 meV; a smaller splitting would mix the states more strongly. The $d$ character left out above also couples the hole to transverse nuclear components. The 9.5 µs is therefore the value of the ideal model with the chosen parameters, neither a prediction for a dot of this size nor an upper bound. Electrical noise is a second limit, since it modulates $g$. A slow Gaussian relative fluctuation of $4.7\times10^{-6}$ in $g$ would by itself give a 9.5 µs dephasing time.

Strain also spreads the nuclear frequencies through quadrupole coupling. A spread of about 17 kHz begins to matter within 9.5 µs, because it splits a species into groups that lose their mutual phase. For $M$ equal groups, (\ref{eq:moving}) gives a $1/e$ time of $(2\omega_B/\sigma^2)M\sqrt{e^{2/M}-1}$, which grows as $\sqrt M$ for large $M$. This effect lengthens the coherence as long as the quadrupole coupling stays weak against the nuclear Zeeman energy. For spin $3/2$ the gain is bounded: the central transition carries 40 percent of the variance and is not spread at first order. The time in the example therefore rises to about 15 µs for an rms spread of 100 kHz and levels off near 24 µs. At 4 K the thermal nuclear polarization is at most $4\times10^{-4}$, so unpolarized nuclei are a good starting point. Phonon relaxation and dipolar coupling between nuclei are left out. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
heavy-hole N_z element: 0.800
heavy-hole N_x, largest element: 1.8e-16
exact vs frozen law, 100 spins: 1.3e-03
exact vs precessing law, 100 spins: 2.9e-03
precessing nuclei vs frozen law: 0.21
half field, rescaled time, change: 3.8e-04
exact vs law with residual coupling: 4.1e-03
exact vs two-species law, 12+12 spins: 0.017
same data vs one-species law: 0.238
dot: lattice 0.565 nm, radius 8.0 nm, height 5.0 nm
hole hyperfine constant: 10.0 ueV
q = 0.04, kappa = 1.2, HL splitting = 30.0 meV
field: 3.0 T, temperature: 4.0 K
As75: share 0.5, Larmor 7.3 MHz/T, 21.9 MHz
Ga69: share 0.3, Larmor 10.2 MHz/T, 30.6 MHz
Ga71: share 0.2, Larmor 13.0 MHz/T, 39.0 MHz
N_L formula: 29727, lattice sum: 29727
sigma: 1.393e+08 rad/s
in-plane g = 3q: 0.120
omega_B: 3.166e+10 rad/s = 5.039 GHz
omega_B/sigma: 227.2
contrast loss scale sigma^2/omega_B^2: 1.9e-05
time scale omega_B/sigma^2: 1.631 us
mean shift sigma^2/(2 omega_B): 48.8 kHz
1/e time, field along growth axis: 10.15 ns
lattice-sum coherence at that time: 0.3679
1/e time, in-plane, precessing nuclei: 9.51 us
1/e time, in-plane, if nuclei were frozen: 11.94 us
gain in-plane over growth axis: 937
|W| at 1 us: precessing 0.9825, frozen 0.9233
|W| at 3 us: precessing 0.8614, frozen 0.6911
|W| at 10 us: precessing 0.3428, frozen 0.4012
|W| at 30 us: precessing 0.0346, frozen 0.2330
full-solution signal vs frozen law: 3.3e-05
integrated phase vs species law: 2.0e-05
g with field-induced mixing: 0.1208
eps from field, q = 0: 2.89e-04, law 2.89e-04
eps from field, with q: 3.24e-04
1/e time with field mixing, 1 T: 3.17 us
1/e time with field mixing, 3 T: 9.00 us
1/e time with field mixing, 5 T: 8.79 us
1/e time with field mixing, 8 T: 4.32 us
optimum field: 3.87 T, 1/e time 9.90 us
eps for static LH amplitude 0.01: 0.0115
1/e time with that amplitude: 0.878 us
LH amplitude of equal effect: 9.2e-04
relative g noise of equal effect: 4.7e-06
nuclear line spread that matters: 16.7 kHz
magnetic length: 14.8 nm
largest thermal nuclear polarization: 3.9e-04
light-hole Boltzmann factor: 1.6e-38
\end{verbatim}
